# Constraint counting in silica and the isostatic point: a numerical check

```python
"""Constraint counting in a silica network, tested by matrix ranks.

Result under test: with all Si-O lengths and O-Si-O angles constrained and
all Si-O-Si angles free, SiO2 has 9 constraints for 9 degrees of freedom.
In general position a periodic network then has only the 3 translations as
zero modes; a symmetric network can have more, with equal redundancy.

Symbols: Z = number of zero modes (translations included),
S = number of redundant constraints (states of self-stress),
r = coordination number. Lengths are in units of the ideal Si-O length.
"""
from itertools import combinations
import numpy as np

CUTOFF = 1e-6      # separates true singular values from difference noise
STEP = 1e-5        # finite-difference displacement
SCALE = 2 / np.sqrt(3)     # quarter of the cubic cell edge
BOX = 8 * SCALE            # edge of the 2x2x2 supercell
NOISE = 0.15               # standard deviation of random displacements
SWITCHES = 30


def matrix_rank(matrix):
    return int(np.sum(np.linalg.svd(matrix, compute_uv=False) > CUTOFF))


def local_angle_rank(neighbours):
    """Rank of all bond-angle cosines at an atom placed at the origin."""
    pairs = list(combinations(range(len(neighbours)), 2))

    def cosines(flat):
        v = flat.reshape(-1, 3)
        u = v / np.linalg.norm(v, axis=1)[:, None]
        return np.array([u[i] @ u[j] for i, j in pairs])

    x = np.asarray(neighbours, float).ravel()
    columns = []
    for k in range(x.size):
        d = np.zeros(x.size)
        d[k] = STEP
        columns.append((cosines(x + d) - cosines(x - d)) / (2 * STEP))
    return matrix_rank(np.array(columns).T)


def ideal_network():
    """Diamond net of Si; each bridge is (Si i, Si j, periodic image of j)."""
    fcc = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]
    cells = [(a, b, c) for a in (0, 4) for b in (0, 4) for c in (0, 4)]
    first = [np.add(f, c) for c in cells for f in fcc]
    sites = first + [p + 1 for p in first]
    index = {tuple(int(v) for v in p % 8): k for k, p in enumerate(sites)}
    bridges = []
    for i, p in enumerate(first):
        for d in [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]:
            q = p + np.array(d)
            j = index[tuple(int(v) for v in q % 8)]
            bridges.append((i, j, (q - sites[j]) // 8))
    return np.array(sites) * SCALE, bridges


def far_end(bridge, i):
    a, b, image = bridge
    return (b, image) if a == i else (a, -image)


def switch_bonds(bridges, number, rng):
    """Change ring topology, keep all coordinations, forbid shared edges."""
    bridges = list(bridges)
    done = 0
    while done < number:
        p = int(rng.integers(len(bridges)))
        a, b, n_ab = bridges[p]
        at_a = [k for k, g in enumerate(bridges) if k != p and a in g[:2]]
        at_b = [k for k, g in enumerate(bridges) if k != p and b in g[:2]]
        q, s = int(rng.choice(at_a)), int(rng.choice(at_b))
        c, n_ac = far_end(bridges[q], a)
        d, n_bd = far_end(bridges[s], b)
        linked = {frozenset(g[:2]) for g in bridges}
        if len({a, b, c, d}) < 4:
            continue
        if frozenset((a, d)) in linked or frozenset((b, c)) in linked:
            continue
        bridges[q] = (a, d, n_ab + n_bd)
        bridges[s] = (b, c, n_ac - n_ab)
        done += 1
    return bridges


class Network:
    def __init__(self, silicon, bridges, noise, rng):
        self.n_si, self.n_o = len(silicon), len(bridges)
        self.bridges = bridges
        oxygen = np.array([(silicon[i] + silicon[j] + BOX * n) / 2
                           for i, j, n in bridges])
        self.x = np.vstack([silicon, oxygen])
        self.x = self.x + noise * rng.standard_normal(self.x.shape)
        ends = []
        for k, (i, j, n) in enumerate(bridges):
            ends += [(i, self.n_si + k, np.zeros(3)), (j, self.n_si + k, n)]
        self.si = np.array([e[0] for e in ends])
        self.ox = np.array([e[1] for e in ends])
        self.shift = BOX * np.array([e[2] for e in ends])
        si_pairs = []
        for i in range(self.n_si):
            bonds = np.flatnonzero(self.si == i)
            assert len(bonds) == 4
            si_pairs += list(combinations(bonds, 2))
        o_pairs = [(2 * k, 2 * k + 1) for k in range(self.n_o)]
        self.pairs = np.array(si_pairs + o_pairs)
        self.angle_si = np.repeat(np.arange(self.n_si), 6)
        jac = self.jacobian()
        nb, na = len(self.si), len(si_pairs)
        self.j_bond = jac[:nb]
        self.j_si = jac[nb:nb + na]
        self.j_o = jac[nb + na:]

    def bond_vectors(self, x):
        return x[self.ox] - x[self.si] - self.shift

    def values(self, x):
        v = self.bond_vectors(x)
        length = np.sqrt(np.sum(v * v, axis=1))
        u = v / length[:, None]
        cosine = np.sum(u[self.pairs[:, 0]] * u[self.pairs[:, 1]], axis=1)
        return np.concatenate([length, cosine])

    def jacobian(self):
        columns = []
        for k in range(self.x.size):
            plus, minus = self.x.copy(), self.x.copy()
            plus.flat[k] += STEP
            minus.flat[k] -= STEP
            columns.append((self.values(plus) - self.values(minus))
                           / (2 * STEP))
        return np.array(columns).T

    def zero_modes(self, *blocks):
        return self.x.size - matrix_rank(np.vstack(blocks))

    def rigid_body_zero_modes(self):
        """Unknowns: translation and rotation of each rigid tetrahedron."""
        v = self.bond_vectors(self.x)
        m = np.zeros((3 * self.n_o, 6 * self.n_si))
        for k in range(self.n_o):
            for sign, b in ((1, 2 * k), (-1, 2 * k + 1)):
                c = 6 * self.si[b]
                rx, ry, rz = v[b]
                skew = np.array([[0, -rz, ry], [rz, 0, -rx], [-ry, rx, 0]])
                m[3 * k:3 * k + 3, c:c + 3] += sign * np.eye(3)
                m[3 * k:3 * k + 3, c + 3:c + 6] -= sign * skew
        return m.shape[1] - matrix_rank(m)


# Independent angles at one atom, measured as ranks
rng = np.random.default_rng(7)
angle_rank = {}
for r in range(2, 7):
    angle_rank[r] = local_angle_rank(rng.standard_normal((r, 3)))
    assert angle_rank[r] == 2 * r - 3
tetrahedron = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
regular_rank = local_angle_rank(tetrahedron)
assert regular_rank == 5
print("Independent angles at one atom (rank), by coordination r:")
for r, value in angle_rank.items():
    print(f"  r = {r}: {r * (r - 1) // 2} angles, {value} independent")
print(f"Regular tetrahedron: 6 angles, {regular_rank} independent")

# Ideal crystal: symmetric network with straight bridges
silicon, bridges = ideal_network()
ideal = Network(silicon, bridges, 0.0, rng)
n_units, n_dof = ideal.n_si, ideal.x.size
n_bonds = len(ideal.si)
kept = n_bonds + n_units * regular_rank
intact = kept + ideal.n_o * angle_rank[2]
assert kept == n_dof and intact > n_dof
print(f"Model: {n_units} SiO2 units, {len(ideal.x)} atoms, "
      f"{n_dof} degrees of freedom")
print(f"Bond-length constraints: {n_bonds}")
print(f"Independent Si angle constraints: {n_units * regular_rank}")
print(f"O angle constraints: {ideal.n_o * angle_rank[2]}")
print(f"All intact: {intact} total, {intact / n_units:.0f} per SiO2, "
      f"{intact / len(ideal.x):.4f} per atom")
print(f"O angles broken: {kept} total, {kept / n_units:.0f} per SiO2, "
      f"{kept / len(ideal.x):.4f} per atom")

z_ideal = ideal.zero_modes(ideal.j_bond, ideal.j_si)
assert z_ideal == ideal.rigid_body_zero_modes()
assert z_ideal > 3
axis = np.array([0.3, -0.5, 0.8])
counter_rotation = np.zeros_like(ideal.x)
first_ends = ideal.bond_vectors(ideal.x)[0::2]
counter_rotation[n_units:] = np.cross(axis, first_ends)
cost = np.abs(np.vstack([ideal.j_bond, ideal.j_si])
              @ counter_rotation.ravel()).max()
assert cost < 1e-8
print(f"Ideal net, O angles broken: Z = {z_ideal}, "
      f"S = {kept - (n_dof - z_ideal)}")
print(f"Counter-rotation, largest first-order change: {cost:.1e}")

# Networks in general position
print(f"Random displacement: {NOISE} Si-O lengths per coordinate")
print(f"Bond switches in each switched net: {SWITCHES}")
cases = [("displaced", 0, 11), ("switched 1", SWITCHES, 12),
         ("switched 2", SWITCHES, 13)]
for name, switches, seed in cases:
    rng = np.random.default_rng(seed)
    net = Network(silicon, switch_bonds(bridges, switches, rng), NOISE, rng)
    for i in range(n_units):
        assert matrix_rank(net.j_si[net.angle_si == i]) == 5
    singular = np.linalg.svd(np.vstack([net.j_bond, net.j_si]),
                             compute_uv=False)
    z_broken = n_dof - int(np.sum(singular > CUTOFF))
    assert z_broken == 3
    assert singular[-4] > 100 * singular[-3]
    assert z_broken == net.rigid_body_zero_modes()
    print(f"Net '{name}':")
    print(f"  O angles broken: Z = {z_broken}, "
          f"S = {kept - (n_dof - z_broken)}")
    print(f"  smallest nonzero singular value {singular[-4]:.1e}, "
          f"largest zero {singular[-3]:.1e}")

    half = net.n_o // 2
    z_half = net.zero_modes(net.j_bond, net.j_si, net.j_o[:half])
    z_intact = net.zero_modes(net.j_bond, net.j_si, net.j_o)
    assert z_half == 3 and z_intact == 3
    print(f"  half of O angles broken: Z = {z_half}, "
          f"S = {kept + half - (n_dof - z_half)}, "
          f"{(kept + half) / len(net.x):.4f} constraints per atom")
    print(f"  all intact: Z = {z_intact}, "
          f"S = {intact - (n_dof - z_intact)}")

    for q in (1, 10):
        z_q = net.zero_modes(net.j_bond, net.j_si[net.angle_si >= q])
        assert z_q == 5 * q
        print(f"  O angles and angles at {q} Si broken: Z = {z_q}")

    z_si = net.zero_modes(net.j_bond, net.j_o)
    assert z_si == 3 * n_units
    print(f"  all Si angles broken, O angles kept: Z = {z_si}, "
          f"{z_si / n_units:.0f} per SiO2")

print("success")
```

Printed output:

```
Independent angles at one atom (rank), by coordination r:
  r = 2: 1 angles, 1 independent
  r = 3: 3 angles, 3 independent
  r = 4: 6 angles, 5 independent
  r = 5: 10 angles, 7 independent
  r = 6: 15 angles, 9 independent
Regular tetrahedron: 6 angles, 5 independent
Model: 64 SiO2 units, 192 atoms, 576 degrees of freedom
Bond-length constraints: 256
Independent Si angle constraints: 320
O angle constraints: 128
All intact: 704 total, 11 per SiO2, 3.6667 per atom
O angles broken: 576 total, 9 per SiO2, 3.0000 per atom
Ideal net, O angles broken: Z = 48, S = 48
Counter-rotation, largest first-order change: 2.6e-11
Random displacement: 0.15 Si-O lengths per coordinate
Bond switches in each switched net: 30
Net 'displaced':
  O angles broken: Z = 3, S = 3
  smallest nonzero singular value 3.6e-03, largest zero 3.0e-11
  half of O angles broken: Z = 3, S = 67, 3.3333 constraints per atom
  all intact: Z = 3, S = 131
  O angles and angles at 1 Si broken: Z = 5
  O angles and angles at 10 Si broken: Z = 50
  all Si angles broken, O angles kept: Z = 192, 3 per SiO2
Net 'switched 1':
  O angles broken: Z = 3, S = 3
  smallest nonzero singular value 3.7e-03, largest zero 2.3e-11
  half of O angles broken: Z = 3, S = 67, 3.3333 constraints per atom
  all intact: Z = 3, S = 131
  O angles and angles at 1 Si broken: Z = 5
  O angles and angles at 10 Si broken: Z = 50
  all Si angles broken, O angles kept: Z = 192, 3 per SiO2
Net 'switched 2':
  O angles broken: Z = 3, S = 3
  smallest nonzero singular value 5.9e-03, largest zero 2.0e-11
  half of O angles broken: Z = 3, S = 67, 3.3333 constraints per atom
  all intact: Z = 3, S = 131
  O angles and angles at 1 Si broken: Z = 5
  O angles and angles at 10 Si broken: Z = 50
  all Si angles broken, O angles kept: Z = 192, 3 per SiO2
success
```
